# Flat-band voltage, oxide charge and the effective work function, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: following the field at flat band

### The gate stack and what is measured

A transistor gate may consist of a metal on a high-permittivity film, with a thin layer of SiO2 between that film and the silicon. The voltage at which such a transistor switches depends on where the Fermi level of the metal lies relative to the bands of the silicon. The work function of the free metal surface does not settle this, because charge rearranges when materials are brought into contact, and each rearrangement can add a step to the electrostatic potential.

A capacitor made from the same stack gives access to the alignment through its flat-band voltage, the gate voltage at which the silicon bands are level up to the interface. This voltage has a second contribution, from charge held at the silicon interface. The field of that charge crosses the dielectric, so its contribution grows with the dielectric thickness, whereas an interface step does not. Samples of different thickness can therefore separate the two. The questions are what line the data follow, and what its intercept at zero thickness means.

### Geometry, units and signs

Let $x$ be the distance from the silicon interface towards the gate. Silicon occupies $x<0$. The SiO2 layer has thickness $t_1$ and relative permittivity $\kappa_{ox}$; the high-k film has thickness $t_2$ and relative permittivity $\kappa_h$. The metal begins at $x=T=t_1+t_2$. All layers are taken as uniform in the plane, so the potential depends on $x$ alone.

The algebra is in atomic units. The electron has charge $-1$, and a voltage has the same numerical value as the corresponding energy of a unit charge. With $\phi$ the electrostatic potential and $\rho$ the charge density not already contained in the dielectric polarization, Poisson's equation is

$$\frac{d}{dx}\left(\kappa\frac{d\phi}{dx}\right)=-4\pi\rho .$$

It is convenient to name the quantity in brackets,

$$G(x)=\kappa\frac{d\phi}{dx}.$$

Where there is no charge, $G$ is constant, even across a boundary between two dielectrics. Across a sheet with charge $Q$ per area, integration of Poisson's equation gives a jump of $-4\pi Q$ in $G$.

### From Fermi levels to potentials

An electron at rest just outside a material, at the local vacuum level, has energy $-\phi$ apart from a common constant. Let $\phi_b$ be the potential deep in the silicon and $\phi_g$ the potential belonging to the gate, each referred to the local vacuum level of its material. If $\Phi_s$ and $\Phi_m$ are the depths of the two Fermi levels below these vacuum levels, then

$$E_{F,s}=-\phi_b-\Phi_s,\qquad E_{F,m}=-\phi_g-\Phi_m .$$

Here $\Phi_m$ is the vacuum work function of the metal. Any change of a surface dipole caused by contact will be counted separately, as a step in the potential.

A voltmeter compares Fermi levels. A positive gate voltage lowers the electron energies in the gate relative to the silicon, so

$$V_G=E_{F,s}-E_{F,m}.$$

Inserting the two Fermi levels gives

$$V_G=(-\phi_b-\Phi_s)-(-\phi_g-\Phi_m)=\phi_g-\phi_b+\Phi_m-\Phi_s .\tag{1}$$

If the potential were the same everywhere, the voltage would be $\Phi_m-\Phi_s$. Everything else comes from the change of potential between silicon and gate.

### The silicon reference

The value of $\Phi_s$ depends on doping. Consider acceptors of density $N_A$, all ionized, and carriers that obey Boltzmann statistics. Let the two bands have the same effective density of states $N$. With gap $E_g$ and thermal energy $kT$, the hole and electron densities are

$$p=N e^{-(E_F-E_V)/kT},\qquad n=N e^{-(E_C-E_F)/kT}.$$

Measure the Fermi level from the middle of the gap by $u=E_{mid}-E_F$, which is positive for acceptor doping. Since $E_F-E_V=E_g/2-u$ and $E_C-E_F=E_g/2+u$,

$$p=n_i e^{u/kT},\qquad n=n_i e^{-u/kT},\qquad n_i=N e^{-E_g/2kT}.$$

Neutrality in the bulk requires $p-n=N_A$. The difference of the exponentials is a hyperbolic sine:

$$2n_i\sinh(u/kT)=N_A,\qquad u=kT\,\mathrm{arsinh}\frac{N_A}{2n_i}.$$

The conduction-band edge lies an electron affinity $\chi$ below the vacuum level, the middle of the gap lies $E_g/2$ lower, and the Fermi level lies $u$ below that. Hence

$$\Phi_s=\chi+\frac{E_g}{2}+kT\,\mathrm{arsinh}\frac{N_A}{2n_i}.\tag{2}$$

This number is the same for all samples with the same doping and temperature.

### The field left by the interface charge

Let $Q_f$ be the total charge per area at the silicon interface when the bands are flat. It is assumed equal in all samples. It may include charge in interface traps: at flat band the Fermi level has the same position relative to the band edges at the surface of every sample, so identical traps in equilibrium have identical occupation.

At flat band the silicon has no field, and $G=0$ just to the left of $x=0$. Crossing the interface sheet changes $G$ by $-4\pi Q_f$. If there is no other charge in the dielectrics,

$$G=-4\pi Q_f\qquad(0<x<T).$$

The potential gradient is $-4\pi Q_f/\kappa_{ox}$ in the oxide and $-4\pi Q_f/\kappa_h$ in the high-k film. Multiplying each gradient by its thickness and adding gives

$$\phi(T)-\phi(0)=-4\pi Q_f\left(\frac{t_1}{\kappa_{ox}}+\frac{t_2}{\kappa_h}\right).$$

The bracket suggests the equivalent thickness

$$t_{eq}=\kappa_{ox}\left(\frac{t_1}{\kappa_{ox}}+\frac{t_2}{\kappa_h}\right)=t_1+\frac{\kappa_{ox}}{\kappa_h}t_2 ,\tag{3}$$

which is the thickness of SiO2 that would have the same capacitance per area as the stack. With it the potential change is $-4\pi Q_f t_{eq}/\kappa_{ox}$.

The sign has a direct meaning. The silicon is neutral at flat band, so field lines from a positive $Q_f$ must all end on the gate, which carries $-Q_f$. The potential falls from the positive sheet towards the negative gate, so the charge lowers the flat-band voltage. The sign of that voltage also depends on the work functions and the interface steps.

### Interface dipoles

A dipole layer consists of opposite charges of equal amount. It produces a field inside itself but none outside. Take a sheet $-\sigma$ in the oxide and a sheet $+\sigma$ a distance $d$ nearer the gate. The first sheet changes $G$ by $+4\pi\sigma$ and the second by $-4\pi\sigma$. Between them

$$G=-4\pi Q_f+4\pi\sigma ,$$

and beyond them $G$ returns to $-4\pi Q_f$. The first term is already counted in the drop due to $Q_f$. The second adds the step

$$\Delta=\frac{4\pi\sigma d}{\kappa_{ox}} .\tag{4}$$

It is positive when the potential rises towards the gate. Steps at the other interfaces are defined with the same sign. Write $\sum_j\Delta_j$ for their sum, which includes changes of the surface dipoles of metal and silicon on contact. These steps are assumed to be the same in all samples.

### The line and its intercept

The total change of potential at flat band is

$$\phi_g-\phi_b=-\frac{4\pi Q_f}{\kappa_{ox}}t_{eq}+\sum_j\Delta_j .$$

Inserting this in equation (1) and collecting the terms that do not depend on thickness gives

$$V_{FB}=\left(\Phi_{eff}-\Phi_s\right)-\frac{4\pi Q_f}{\kappa_{ox}}\,t_{eq},\qquad \Phi_{eff}=\Phi_m+\sum_j\Delta_j .\tag{5}$$

The slope measures the interface charge, and the intercept is the effective work-function difference. The limit $t_{eq}\to0$ is an extrapolation of a line, not a description of a capacitor without a dielectric. It removes the potential drop due to $Q_f$ while keeping the interface steps.

Two limits show what each term does. For $Q_f=0$ the line is horizontal. A single sample then suffices, but only if $Q_f$ is known beforehand to vanish and the dielectrics hold no other charge. For $\sum_j\Delta_j=0$ the intercept reduces to the difference between the vacuum work functions.

The effective work function can also be expressed as a band alignment. For $Q_f=0$ at flat band, $E_{F,s}-E_{F,m}=\Phi_{eff}-\Phi_s$, while $E_C-E_{F,s}=\Phi_s-\chi$. Adding the two gives

$$E_C-E_{F,m}=\Phi_{eff}-\chi .$$

The affinity assigned to silicon enters $\Phi_{eff}$ and $\chi$ equally and cancels on the right. Together with the position of the silicon Fermi level in the gap, known from the doping, the intercept thus determines the distance from the metal Fermi level to the silicon conduction band; quoting it as a work function requires a choice of $\chi$.

### A worked line

The following values are round model parameters, not data for a particular device. The semiconductor has $\chi=4.00$ eV, $E_g=1.10$ eV and $N_A=1.00\times10^{-7}$ Å$^{-3}$. At 300 K, $kT=0.02585$ eV and $n_i=1.440\times10^{-14}$ Å$^{-3}$. Equation (2) gives

$$\Phi_s=4.00+0.55+0.407=4.957\ \text{eV}.$$

Full ionization is an idealization at this doping: an acceptor level 45 meV above the valence band, with degeneracy factor 4, would lower $\Phi_s$ by about 2 meV. The permittivities are $\kappa_{ox}=4$ and $\kappa_h=20$. The metal has $\Phi_m=4.600$ eV. A dipole with $\sigma=3.00\times10^{-3}$ Å$^{-2}$ and $d=2.0$ Å lies at the oxide side of the high-k interface, and $Q_f=2.00\times10^{-4}$ Å$^{-2}$.

To use eV and Å, each electrostatic term is multiplied by the product of one hartree and one bohr, 14.400 eV Å. Equation (4) then gives

$$\Delta=\frac{4\pi(14.400)(3.00\times10^{-3})(2.0)}{4}=0.271\ \text{eV},$$

so the expected effective work function is $4.600+0.271=4.871$ eV. The two sheets are only a device for producing a step: a bulk permittivity has little meaning over 2 Å, and unit charges at this density would lie about 18 Å apart. Only the value of $\Delta$ enters the result. The expected slope is

$$-\frac{4\pi(14.400)(2.00\times10^{-4})}{4}=-0.00905\ \text{eV/Å}.$$

The flat-band voltages below were found without equation (5). The nonlinear Poisson equation was solved in semiconductor and dielectrics, with the dipole as two separate sheets, and the gate voltage was varied until the surface potential vanished. The high-k film is 20 Å thick.

| $t_1$ (Å) | $t_{eq}$ (Å) | $V_{FB}$ (eV) |
|---|---|---|
| 10 | 14 | −0.2125 |
| 20 | 24 | −0.3030 |
| 30 | 34 | −0.3934 |
| 40 | 44 | −0.4839 |

The end points give the slope $(-0.4839+0.2125)/30=-0.00905$ eV/Å. That the voltage difference here, 0.271 eV, equals the dipole step is an accident of the parameters. Extrapolation from the first row gives

$$-0.2125+14(0.00905)=-0.086\ \text{eV},$$

and hence $\Phi_{eff}=4.957-0.086=4.871$ eV, as expected. The slope returns $Q_f=2.00\times10^{-4}$ Å$^{-2}$, or $2.00\times10^{12}$ cm$^{-2}$. When the dipole is removed, the intercept becomes −0.357 eV, lower by the dipole step.

A second series keeps the oxide at 10 Å and varies the high-k film from 20 to 80 Å. Its flat-band voltages run from −0.2125 eV at $t_{eq}=14$ Å to −0.3211 eV at 26 Å, and lie on the same line. The test of both series against equation (5) holds within $10^{-7}$ eV. This agreement concerns the electrostatic model; it says nothing about how well a real stack meets its assumptions. In real high-k stacks the flat-band voltage often departs from the line when the SiO2 layer becomes very thin, so constant steps and constant $Q_f$ are most doubtful for the thinnest samples. A step lower by 0.1 eV in the 10 Å sample alone would lower the effective work function from a least-squares fit to the four samples by 0.11 eV.

## Second derivation: weighting the charge at any bias

### Quantities carried over

The coordinate $x$ runs from the silicon interface at 0 to the gate at $T$. The oxide and high-k thicknesses are $t_1$ and $t_2$, with permittivities $\kappa_{ox}$ and $\kappa_h$, and $t_{eq}=t_1+(\kappa_{ox}/\kappa_h)t_2$. The potential $\phi$ obeys $dG/dx=-4\pi\rho$ with $G=\kappa\,d\phi/dx$. The vacuum work function of the metal is $\Phi_m$, and $\Phi_s$ is the depth of the silicon Fermi level below its vacuum level. Fermi-level alignment gave equation (1),

$$V_G=\phi_g-\phi_b+\Phi_m-\Phi_s ,$$

and following the field at flat band gave equation (5),

$$V_{FB}=\Phi_{eff}-\Phi_s-\frac{4\pi Q_f}{\kappa_{ox}}t_{eq},$$

where $Q_f$ is the charge per area at the silicon interface and $\Phi_{eff}$ is $\Phi_m$ plus the interface steps. The same result can be reached without setting the silicon field to zero at the start and without following the field from layer to layer.

Following the field at flat band has shown that, with the same $Q_f$ and interface steps in all samples and no other charge in the dielectrics, $V_{FB}$ is linear in $t_{eq}$ with intercept $\Phi_{eff}-\Phi_s$. It remains to derive this line by weighting the charge at any bias, and to see how charge elsewhere in the dielectrics can falsify the intercept.

Numerical values quoted here were computed with a short program.
